**Projector overlaps compared with sphere charges and orbital weights**

The program shows that squared overlaps of a state $\psi$ with Kleinman-Bylander projectors $\chi_{lm}=(V_l-V_{\rm loc})\phi_{lm}$ are not angular-momentum charges. Here $\phi_{lm}$ is the reference orbital of a model ion, $V_l$ its potential in channel $l$, and $V_{\rm loc}$ the chosen local potential. It asserts that, in every channel with a projector, the Kleinman-Bylander Hamiltonian of the ion has the reference level as the lowest level of that channel, and that each normalised projector weight in the dimer states studied stays below the matching sphere charge. Sphere charges from the plane-wave formula are compared with direct quadrature in real space, and the orbital spilling with a least-squares residual. A finite difference of the lowest dimer level confirms that the squared s overlaps, times the projector strength, give the nonlocal s energy. In the output, the s projector weight of the lowest dimer state runs from 0 to 0.43 as $V_{\rm loc}$ changes, while its s sphere charge stays near 0.75. The s and p orbitals miss about 1% of that state, whereas the projectors miss between 54% and 97%.

## Numerical verification

```python
# Result under test: squared overlaps of a state psi with Kleinman-Bylander (KB)
# projectors chi = (V_l - V_loc) phi_l are not angular-momentum charges.
# They depend on V_loc; normalised, they only bound the lm charge in a sphere
# from below. Compared with: sphere charges Q_lm(R), Loewdin weights, spilling.
# phi_l: reference orbital of the model ion; E_l = 1/<phi_l|V_l - V_loc|phi_l>.
# Hartree atomic units; one-electron model dimer in a periodic plane-wave cell.
import numpy as np
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import spherical_jn, lpmv, factorial
from scipy.constants import physical_constants

HARTREE_EV = physical_constants['Hartree energy in eV'][0]
DEPTH, WIDTH = 2.5, 2.0            # Gaussian s potential
P_EXTRA, BUMP = 1.5, 1.5           # extra p attraction, local repulsive bump
RC_NARROW, RC_WIDE = 1.2, 2.0      # radii beyond which the bumps vanish
DISTANCE, SPHERE = 4.0, 2.0
CELL = np.array([10.0, 10.0, 14.0])
GMAX, RMAX, NBASIS = 4.0, 14.0, 40


def gauss(a, b, n):
    x, w = np.polynomial.legendre.leggauss(n)
    return 0.5 * (b - a) * x + 0.5 * (a + b), 0.5 * (b - a) * w


pieces = [gauss(0, RC_NARROW, 40), gauss(RC_NARROW, RC_WIDE, 40),
          gauss(RC_WIDE, RMAX, 200)]
r = np.concatenate([p[0] for p in pieces])
w2 = np.concatenate([p[1] for p in pieces]) * r**2


def bump(cut):
    return np.where(r < cut, (1 - (r / cut)**2)**3, 0.0)


v_channel = {0: -DEPTH * np.exp(-(r / WIDTH)**2)}
v_channel[1] = v_channel[0] - P_EXTRA * bump(RC_WIDE)
local_choices = {'s-local': v_channel[0],
                 'narrow': v_channel[0] + BUMP * bump(RC_NARROW),
                 'wide': v_channel[0] + BUMP * bump(RC_WIDE)}

# ---- isolated ion in a spherical Bessel basis
radial_basis = {}
for l in (0, 1):
    if l == 0:
        roots = np.pi * np.arange(1, NBASIS + 1)
    else:
        roots = np.array([brentq(lambda x: spherical_jn(1, x),
                                 n * np.pi, (n + 1) * np.pi)
                          for n in range(1, NBASIS + 1)])
    k = roots / RMAX
    f = spherical_jn(l, np.outer(k, r))
    f /= np.sqrt((f**2) @ w2)[:, None]
    radial_basis[l] = (k, f)


def radial_ground(l, potential, chi=None, strength=0.0):
    k, f = radial_basis[l]
    h = np.diag(k**2 / 2) + (f * (w2 * potential)) @ f.T
    if chi is not None:
        v = f @ (w2 * chi)
        h = h + strength * np.outer(v, v)
    e, c = np.linalg.eigh(h)
    return e[0], c[:, 0] @ f


eps, phi = {}, {}
for l in (0, 1):
    eps[l], phi[l] = radial_ground(l, v_channel[l])
    assert eps[l] < -0.1
inside = r < SPHERE
q_ref = {l: np.sum((w2 * phi[l]**2)[inside]) for l in (0, 1)}

projectors, atom_weight, atom_raw = {}, {}, {}
for name, vloc in local_choices.items():
    projectors[name] = {}
    for l in (0, 1):
        dv = v_channel[l] - vloc
        if np.max(np.abs(dv)) < 1e-12:
            atom_weight[name, l] = atom_raw[name, l] = 0.0
            continue
        chi = dv * phi[l]
        mean = np.sum(w2 * phi[l] * chi)
        projectors[name][l] = (chi, 1 / mean)
        atom_raw[name, l] = mean**2
        atom_weight[name, l] = mean**2 / np.sum(w2 * chi**2)
        # same lowest level for every V_loc: KB property and no ghost state
        e_kb, _ = radial_ground(l, vloc, chi, 1 / mean)
        assert abs(e_kb - eps[l]) < 1e-7
        assert atom_weight[name, l] < q_ref[l]

# ---- plane waves
volume = np.prod(CELL)
nmax = np.floor(GMAX * CELL / (2 * np.pi)).astype(int)
mesh = np.meshgrid(*[np.arange(-n, n + 1) for n in nmax], indexing='ij')
ints = np.stack([m.ravel() for m in mesh], axis=1)
gvec = 2 * np.pi * ints / CELL
keep = np.linalg.norm(gvec, axis=1) < GMAX
ints, gvec = ints[keep], gvec[keep]
gnorm = np.linalg.norm(gvec, axis=1)
gunit = gvec / np.where(gnorm > 0, gnorm, 1.0)[:, None]
npw = len(gvec)
assert np.array_equal(ints[::-1], -ints)

dims = 4 * nmax + 1
dmesh = np.meshgrid(*[np.arange(-2 * n, 2 * n + 1) for n in nmax],
                    indexing='ij')
qvec = 2 * np.pi * np.stack([m.ravel() for m in dmesh], axis=1) / CELL
j0_table = np.sinc(np.outer(np.linalg.norm(qvec, axis=1), r) / np.pi)
flat = np.zeros((npw, npw), dtype=int)
for axis in range(3):
    diff = ints[:, None, axis] - ints[None, :, axis] + 2 * nmax[axis]
    flat = flat * dims[axis] + diff
bessel_g = {l: spherical_jn(l, np.outer(gnorm, r)) for l in (0, 1)}


def harmonic(l, m, unit):
    a = abs(m)
    norm = np.sqrt((2 * l + 1) / (4 * np.pi)
                   * factorial(l - a) / factorial(l + a))
    y = norm * lpmv(a, l, np.clip(unit[:, 2], -1, 1))
    if m == 0:
        return y
    angle = np.arctan2(unit[:, 1], unit[:, 0])
    return np.sqrt(2) * y * (np.cos(a * angle) if m > 0
                             else np.sin(a * angle))


def to_plane_waves(l, m, radial, z):
    return (4 * np.pi / np.sqrt(volume) * (-1j)**l
            * (bessel_g[l] @ (w2 * radial)) * harmonic(l, m, gunit)
            * np.exp(-1j * gvec[:, 2] * z))


def site_functions(radials, centres):
    labels = [(z, l, m) for z in centres for l in radials
              for m in range(-l, l + 1)]
    cols = [to_plane_waves(l, m, radials[l], z) for z, l, m in labels]
    return labels, np.array(cols).T


def solve(name, centres, count, s_scale=1.0):
    structure = sum(np.cos(qvec[:, 2] * z) for z in centres)
    table = (4 * np.pi / volume * (j0_table @ (w2 * local_choices[name]))
             * structure)
    h = table[flat]
    h[np.diag_indices(npw)] += gnorm**2 / 2
    for l, (chi, strength) in projectors[name].items():
        _, v = site_functions({l: chi}, centres)
        factor = strength * (s_scale if l == 0 else 1.0)
        h += factor * (v.real @ v.real.T + v.imag @ v.imag.T)
    return eigh(h, subset_by_index=[0, count - 1])


def sphere_charges(c, z, radius, lmax):
    x, wx = gauss(0, radius, 24)
    shifted = c * np.exp(1j * gvec[:, 2] * z)
    out = {}
    for l in range(lmax + 1):
        jl = spherical_jn(l, np.outer(x, gnorm))
        for m in range(-l, l + 1):
            amp = jl @ (shifted * harmonic(l, m, gunit))
            out[l, m] = (16 * np.pi**2 / volume
                         * np.sum(wx * x**2 * np.abs(amp)**2))
    return out


# isolated ion: plane-wave machinery against the radial solution
e_atom, c_atom = solve('wide', [0.0], 1)
_, vec = site_functions({0: projectors['wide'][0][0]}, [0.0])
raw_pw = abs(np.vdot(vec[:, 0], c_atom[:, 0]))**2
assert abs(e_atom[0] - eps[0]) < 3e-3
assert abs(raw_pw / atom_raw['wide', 0] - 1) < 0.01
q_pw = sphere_charges(c_atom[:, 0], 0.0, SPHERE, 0)[0, 0]
assert abs(q_pw - q_ref[0]) < 5e-3

# ---- dimer
centres = [-DISTANCE / 2, DISTANCE / 2]
orb_labels, orbitals = site_functions(phi, centres)
overlap = orbitals.conj().T @ orbitals
s_val, s_vec = np.linalg.eigh(overlap)
inv_root = (s_vec / np.sqrt(s_val)) @ s_vec.conj().T
orb_l = np.array([lab[1] for lab in orb_labels])
orb_m = np.array([lab[2] for lab in orb_labels])

# overlapping orbitals: raw squares overcount a bonding combination
bond = orbitals[:, orb_l == 0].sum(axis=1)
bond = bond / np.linalg.norm(bond)
bond_raw = np.sum(np.abs(orbitals[:, orb_l == 0].conj().T @ bond)**2)
assert bond_raw > 1

results, saved = {}, {}
for name in local_choices:
    energy, states = solve(name, centres, 12)
    b_all = orbitals.conj().T @ states
    parity = np.sum(states * states[::-1], axis=0)
    side = np.sum(np.abs(b_all[np.abs(orb_m) == 1])**2, axis=0)
    axial = np.sum(np.abs(b_all[orb_m == 0])**2, axis=0)
    picks = [i for i in range(12)
             if parity[i] > 0.9 and side[i] < 1e-8 and axial[i] > 0.1][:2]
    assert len(picks) == 2 and picks[0] == 0
    unit_proj = {l: chi / np.sqrt(np.sum(w2 * chi**2))
                 for l, (chi, _) in projectors[name].items()}
    plabels, pmat = site_functions(unit_proj, centres)
    for number, i in enumerate(picks, start=1):
        c = states[:, i]
        charge = {z: sphere_charges(c, z, SPHERE, 6) for z in centres}
        weight = np.abs(pmat.conj().T @ c)**2
        for (z, l, m), value in zip(plabels, weight):
            assert value <= charge[z][l, m] + 1e-8
        b = b_all[:, i]
        lowdin = np.abs(inv_root @ b)**2
        spill = 1 - np.real(np.vdot(b, np.linalg.solve(overlap, b)))
        fit = np.linalg.lstsq(orbitals, c.astype(complex), rcond=None)[0]
        assert abs(np.linalg.norm(c - orbitals @ fit)**2 - spill) < 1e-8
        assert abs(lowdin.sum() + spill - 1) < 1e-8
        pfit = np.linalg.lstsq(pmat, c.astype(complex), rcond=None)[0]
        res = {'e': energy[i], 'spill': spill,
               'pspill': np.linalg.norm(c - pmat @ pfit)**2,
               'total': sum(sum(q.values()) for q in charge.values())}
        for l in (0, 1):
            res['proj', l] = sum(v for lab, v in zip(plabels, weight)
                                 if lab[1] == l)
            res['sph', l] = sum(charge[z][l, m] for z in centres
                                for m in range(-l, l + 1))
            res['low', l] = lowdin[orb_l == l].sum()
        results[name, number] = res
        saved[name, number] = c

low = {name: results[name, 1] for name in local_choices}
proj_s = [low[n]['proj', 0] for n in local_choices]
sph_s = [low[n]['sph', 0] for n in local_choices]
assert max(proj_s) - min(proj_s) > 0.3
assert max(sph_s) - min(sph_s) < 0.02
assert all(low[n]['pspill'] > low[n]['spill'] for n in local_choices)

repaired = {}
for name in ('narrow', 'wide'):
    repaired[name] = (low[name]['proj', 0] / atom_weight[name, 0]
                      * q_ref[0])
    assert abs(repaired[name] / low[name]['sph', 0] - 1) < 0.25

# sphere charge directly from the wave function in real space
c = saved['wide', 1]
x, wx = gauss(0, SPHERE, 24)
ct, wt = gauss(-1, 1, 20)
az = 2 * np.pi * np.arange(24) / 24
ctg, azg = [a.ravel() for a in np.meshgrid(ct, az, indexing='ij')]
wang = np.repeat(wt, 24) * 2 * np.pi / 24
st = np.sqrt(1 - ctg**2)
directions = np.stack([st * np.cos(azg), st * np.sin(azg), ctg], axis=1)
direct_total, direct_l = 0.0, {0: 0.0, 1: 0.0}
for xi, wi in zip(x, wx):
    points = xi * directions + np.array([0, 0, centres[1]])
    psi = np.exp(1j * points @ gvec.T) @ c / np.sqrt(volume)
    direct_total += wi * xi**2 * np.sum(wang * np.abs(psi)**2)
    for l in (0, 1):
        for m in range(-l, l + 1):
            part = np.sum(wang * harmonic(l, m, directions) * psi)
            direct_l[l] += wi * xi**2 * abs(part)**2
for l in (0, 1):
    assert abs(2 * direct_l[l] - low['wide']['sph', l]) < 1e-6
assert abs(2 * direct_total - low['wide']['total']) < 2e-3
small = sphere_charges(c, centres[1], 1.5, 0)[0, 0] * 2

# energy meaning of the overlaps: response to the strength of the s channel
step = 0.01
up = solve('wide', centres, 1, 1 + step)[0][0]
down = solve('wide', centres, 1, 1 - step)[0][0]
slope = (up - down) / (2 * step)
chi_s, strength_s = projectors['wide'][0]
_, vs = site_functions({0: chi_s}, centres)
raw_dimer = np.sum(np.abs(vs.conj().T @ c)**2)
nonlocal_s = strength_s * raw_dimer
assert abs(slope - nonlocal_s) < 2e-4

print(f's well: depth {DEPTH} Ha, width {WIDTH} bohr')
print(f'extra p attraction {P_EXTRA} Ha, local bump {BUMP} Ha')
print(f'bump radii: narrow {RC_NARROW}, wide {RC_WIDE} bohr')
print(f'ion distance {DISTANCE} bohr, sphere radius {SPHERE} bohr')
print(f'cell {CELL[0]} x {CELL[1]} x {CELL[2]} bohr')
print(f'cutoff {GMAX**2 / 2:.1f} Ha, plane waves {npw}')
print(f'ion levels: s {eps[0]:.4f} Ha, p {eps[1]:.4f} Ha')
print(f'ion s level, plane waves: {e_atom[0]:.4f} Ha')
print(f'ion charge in sphere: s {q_ref[0]:.4f}, p {q_ref[1]:.4f} e')
print('ION: normalised projector weights (dimensionless)')
for name in local_choices:
    print(f'  {name}: s {atom_weight[name, 0]:.4f},'
          f' p {atom_weight[name, 1]:.4f}')
print('ION: raw squared s overlap')
for name in ('narrow', 'wide'):
    raw = atom_raw[name, 0]
    print(f'  {name}: {raw:.4f} Ha^2 = {raw * HARTREE_EV**2:.2f} eV^2')
print('DIMER: sums over both ions, one electron per state')
for number in (1, 2):
    for name in local_choices:
        q = results[name, number]
        print(f'sigma_g {number}, {name}: energy {q["e"]:.4f} Ha')
        print(f'  projector weight s {q["proj", 0]:.4f},'
              f' p {q["proj", 1]:.4f}')
        print(f'  sphere charge s {q["sph", 0]:.4f},'
              f' p {q["sph", 1]:.4f} e')
        print(f'  Loewdin s {q["low", 0]:.4f}, p {q["low", 1]:.4f};'
              f' spilling {q["spill"]:.4f}')
        print(f'  outside projector span {q["pspill"]:.4f}')
print('sigma_g 1, further numbers')
print(f'  all l in spheres (wide): {low["wide"]["total"]:.4f} e')
print(f'  outside spheres (wide): {1 - low["wide"]["total"]:.4f} e')
print(f'  s charge, radius 1.5 bohr (wide): {small:.4f} e')
for name in ('narrow', 'wide'):
    print(f'  s sphere charge estimated, {name}: {repaired[name]:.4f} e')
print(f'  raw squared s overlap (wide): {raw_dimer:.4f} Ha^2')
print(f'  s nonlocal energy (wide): {nonlocal_s:.5f} Ha')
print(f'  slope by finite difference: {slope:.5f} Ha')
print(f'raw orbital squares, s bonding pair: {bond_raw:.4f}')
print('done: every assertion held')
```

It prints:

```
s well: depth 2.5 Ha, width 2.0 bohr
extra p attraction 1.5 Ha, local bump 1.5 Ha
bump radii: narrow 1.2, wide 2.0 bohr
ion distance 4.0 bohr, sphere radius 2.0 bohr
cell 10.0 x 10.0 x 14.0 bohr
cutoff 8.0 Ha, plane waves 1497
ion levels: s -1.0702 Ha, p -0.5088 Ha
ion s level, plane waves: -1.0701 Ha
ion charge in sphere: s 0.8880, p 0.7200 e
ION: normalised projector weights (dimensionless)
  s-local: s 0.0000, p 0.3595
  narrow: s 0.2233, p 0.2922
  wide: s 0.5519, p 0.3595
ION: raw squared s overlap
  narrow: 0.0283 Ha^2 = 20.98 eV^2
  wide: 0.2313 Ha^2 = 171.27 eV^2
DIMER: sums over both ions, one electron per state
sigma_g 1, s-local: energy -1.2469 Ha
  projector weight s 0.0000, p 0.0310
  sphere charge s 0.7487, p 0.0853 e
  Loewdin s 0.8509, p 0.1387; spilling 0.0105
  outside projector span 0.9661
sigma_g 1, narrow: energy -1.2468 Ha
  projector weight s 0.1635, p 0.0244
  sphere charge s 0.7489, p 0.0852 e
  Loewdin s 0.8511, p 0.1385; spilling 0.0104
  outside projector span 0.7657
sigma_g 1, wide: energy -1.2452 Ha
  projector weight s 0.4278, p 0.0308
  sphere charge s 0.7526, p 0.0839 e
  Loewdin s 0.8547, p 0.1362; spilling 0.0091
  outside projector span 0.5359
sigma_g 2, s-local: energy -0.7441 Ha
  projector weight s 0.0000, p 0.2667
  sphere charge s 0.1360, p 0.6201 e
  Loewdin s 0.1479, p 0.8269; spilling 0.0252
  outside projector span 0.7086
sigma_g 2, narrow: energy -0.7438 Ha
  projector weight s 0.0494, p 0.2131
  sphere charge s 0.1356, p 0.6207 e
  Loewdin s 0.1477, p 0.8274; spilling 0.0250
  outside projector span 0.6785
sigma_g 2, wide: energy -0.7406 Ha
  projector weight s 0.1023, p 0.2717
  sphere charge s 0.1307, p 0.6271 e
  Loewdin s 0.1442, p 0.8345; spilling 0.0213
  outside projector span 0.6003
sigma_g 1, further numbers
  all l in spheres (wide): 0.8499 e
  outside spheres (wide): 0.1501 e
  s charge, radius 1.5 bohr (wide): 0.5491 e
  s sphere charge estimated, narrow: 0.6500 e
  s sphere charge estimated, wide: 0.6884 e
  raw squared s overlap (wide): 0.1793 Ha^2
  s nonlocal energy (wide): -0.37283 Ha
  slope by finite difference: -0.37283 Ha
raw orbital squares, s bonding pair: 1.0682
done: every assertion held
```
